# Thermal Mismatch Stress in a Thin Film Cooled on a Thick Substrate

**Question.** A film is grown hot on a much thicker substrate and then cooled by 180 K. Its biaxial modulus is 220 GPa, and its linear expansion coefficient, averaged over the cooling interval, exceeds that of the substrate by 1.6 ppm/K. How much stress does the cooling add, what is its sign, and how does it scale with the properties of the film and the substrate?

**Answer.** The stress follows from two facts: the film must keep the in-plane size of the substrate, and its top surface is free to move.

## The strain imposed by the substrate

Let $D>0$ be the amount of cooling, and let $a_f$ and $a_s$ be the mean linear expansion coefficients of film and substrate over that interval. Both materials are taken to expand equally in all in-plane directions. Tensile stress and extension are counted as positive.

Consider a length $L_0$ marked on both materials at the growth temperature. An expansion coefficient is the relative change of length per kelvin, $dL/L=a\,dT$. If each material could shrink freely, the lengths after cooling would be

$$
L_f=L_0e^{-a_fD},\qquad L_s=L_0e^{-a_sD}.
$$

The bonded film cannot take its free length $L_f$. If the substrate is thick enough to be hardly strained by the film, the film is held at $L_s$. Its elastic strain is measured from its own free length at the final temperature:

$$
e=\frac{L_s-L_f}{L_f}=e^{(a_f-a_s)D}-1 .
$$

Expanding the exponential gives

$$
e=(a_f-a_s)D+\tfrac12\left[(a_f-a_s)D\right]^2+\dots
\simeq (a_f-a_s)D .
$$

The first neglected term is smaller than the leading one by the factor $(a_f-a_s)D/2$, about $1.4\times10^{-4}$ here. With the definitions used here it changes the stress by 0.009 MPa. Other common definitions of the mean coefficient and of the strain shift this term by up to about a tenth of a megapascal and can reverse its sign, so only its smallness is meaningful.

For $a_f>a_s$ the strain is positive. The film has become shorter than it was at the growth temperature, yet it is longer than it would be if released. This second comparison fixes the elastic stress, so the film is in tension.

## From strain to stress

Let $E$ be the Young's modulus of the film and $\nu$ its Poisson ratio. For an isotropic, linearly elastic film, Hooke's law for the elastic strain along $x$ is

$$
e_x=\frac{1}{E}\left[\sigma_x-\nu(\sigma_y+\sigma_z)\right].
$$

Nothing pushes or pulls on the top surface, so $\sigma_z=0$ there. Far from the edges no stress component, shear included, varies along the film. Force balance along $z$ then gives $d\sigma_z/dz=0$, and $\sigma_z$ vanishes through the whole thickness. The two in-plane directions are equivalent, so $e_x=e_y=e$ and $\sigma_x=\sigma_y=\sigma_{\rm th}$. Therefore

$$
e=\frac{\sigma_{\rm th}-\nu\sigma_{\rm th}}{E}
=\frac{1-\nu}{E}\,\sigma_{\rm th}.
$$

Solving for the stress and defining the biaxial modulus $M=E/(1-\nu)$ gives

$$
\boxed{\sigma_{\rm th}=M(a_f-a_s)D.}
$$

The factor $1/(1-\nu)$ has a direct meaning. Tension along $y$ tends to contract the film along $x$. To keep the prescribed extension along $x$ as well, the stress must be larger than in a strip pulled along one direction.

## The size of the stress

Take $a_f=4.2$ ppm/K and $a_s=2.6$ ppm/K as illustrative mean values with the stated difference. Over 180 K the free film would shrink by 756 ppm and the substrate by 468 ppm. The difference is the elastic strain:

$$
e=(756-468)\times10^{-6}=288\times10^{-6}.
$$

The stress added by cooling is

$$
\sigma_{\rm th}=(220\times10^9\ \mathrm{Pa})(288\times10^{-6})
=63.4\times10^6\ \mathrm{Pa},
$$

or about 63 MPa, tensile. A separate calculation with the three-dimensional stiffness relation, in which the free-surface condition determines the strain along the normal, gives the same stress.

With $\nu=0.24$, the Young's modulus is $E=220(1-0.24)=167.2$ GPa. Using it in place of $M$ would give 48.2 MPa, which is too low by the fraction $\nu$, or 24 percent.

The stress is proportional to the modulus, to the expansion difference and to the cooling. Doubling any one of them with the other two fixed doubles the stress. For real materials the mean difference itself depends on the interval. For a film coefficient of 4.2 ppm/K on silicon, whose coefficient rises with temperature, cooling to 20 °C by 360 K instead of 180 K raises the stress by a factor of only about 1.4. Film thickness does not appear as long as the substrate remains effectively rigid. The force per unit width, $\sigma_{\rm th}h_f$, does grow in proportion to the film thickness $h_f$.

The sign follows the product $(a_f-a_s)D$. A film that expands less than its substrate is put into compression by cooling. Heating reverses the sign in both cases.

The estimate is sensitive because it contains a small difference between two coefficients. At fixed $M$ and $D$, each 0.1 ppm/K of error in that difference changes the stress by 4.0 MPa.

## When the expansion coefficients vary

If the coefficients depend on temperature, the small-strain result becomes an integral from the final temperature $T_0$ to the growth temperature $T_0+D$:

$$
e=\int_{T_0}^{T_0+D}\left[a_f(T)-a_s(T)\right]dT .
$$

This is $D$ times the mean difference, which is why the question specifies an average. A difference measured at the final temperature may not be that average.

Suppose that 1.6 ppm/K is instead the value at the cold end. Keep the film coefficient fixed, and let the substrate coefficient rise linearly by $\delta=0.9$ ppm/K towards the hot end:

$$
a_s(T)=a_s(T_0)+\delta\,\frac{T-T_0}{D}.
$$

The integral of the last term over the interval is $\delta D/2$, so the mean substrate coefficient is larger than its cold value by $\delta/2$. The mean difference is then

$$
1.6-\frac{0.9}{2}=1.15\ \mathrm{ppm/K},
$$

and the stress falls to 45.5 MPa. The change of $-17.8$ MPa is 28 percent of the original estimate. If the film coefficient also rises linearly with temperature, the reduction is smaller; it vanishes when the two rises are equal, and a larger rise of the film coefficient increases the stress instead.

## How thick must the substrate be?

Let $h_s$ be the substrate thickness and $M_s$ its biaxial modulus. First hold the plate flat but let it change its in-plane size. Let $u$ be the substrate's elastic strain, measured from its free length after cooling. To first order in the strains, the film strain is $e+u$. With no external in-plane force, the forces per unit width must cancel:

$$
Mh_f(e+u)+M_sh_su=0 .
$$

Define $r=Mh_f/(M_sh_s)$ and divide by $M_sh_s$:

$$
r(e+u)+u=0,\qquad u=-\frac{r}{1+r}\,e .
$$

The film stress is therefore

$$
\sigma_f=M(e+u)=\frac{Me}{1+r}.
$$

For $r\ll1$ the film carries nearly the whole mismatch strain. In the opposite limit, $r\gg1$, the film stress tends to zero and the substrate strain tends to $-e$: the thick film now sets the length, and the substrate is compressed.

A wafer that is free to bend relieves more stress. For a thin film, the force per unit width is $F=\sigma_{\rm th}h_f$ to leading order. The film pulls inward on the top of the substrate. This compresses the substrate uniformly by $F/(M_sh_s)$ and also exerts a moment $Fh_s/2$ about its middle plane.

To find the curvature $k$, note that bending produces a strain of magnitude $kz$ at distance $z$ from the middle plane. With equal curvature in both in-plane directions, the stress is $M_skz$, and its moment per unit width is

$$
\int_{-h_s/2}^{h_s/2}M_skz^2\,dz=\frac{M_sh_s^3}{12}\,k .
$$

Setting this equal to $Fh_s/2$ gives Stoney's formula,

$$
k=\frac{6F}{M_sh_s^2}
=\frac{6\sigma_{\rm th}h_f}{M_sh_s^2}.
$$

At the top surface, bending adds a compression $kh_s/2=3F/(M_sh_s)$. Together with the uniform part, the compression under the film is

$$
\frac{F}{M_sh_s}+\frac{3F}{M_sh_s}
=\frac{4F}{M_sh_s}=4re ,
$$

where the last step uses $F=Meh_f$. The fractional loss of film stress is thus $4r$ to leading order in the thickness ratio.

For a 100 nm film on a 725 µm substrate with $M_s=180$ GPa (the value for a (100) silicon wafer; (111) gives about 229 GPa, and (110) does not respond equally in all in-plane directions), $r=1.69\times10^{-4}$. The loss is $4r=6.7\times10^{-4}$ of the film stress. Minimising the elastic energy of the two-layer plate numerically gives a loss of 0.043 MPa, in agreement with this fraction. The rigid-substrate approximation is therefore a very small source of error here.

## What the wafer does

The thermal stress produces a curvature

$$
k=\frac{6(63.36\times10^6)(100\times10^{-9})}
{(180\times10^9)(725\times10^{-6})^2}\ \mathrm{m^{-1}}
=4.02\times10^{-4}\ \mathrm{m^{-1}},
$$

corresponding to a radius of 2.49 km. The film side is concave because the tensile film pulls that side inward.

For a wafer of radius $R_w$, the centre-to-edge height $b$ of a circular arc of radius $1/k$ satisfies $(1/k-b)^2+R_w^2=1/k^2$. Expanding the square gives $R_w^2=2b/k-b^2$. Since $b\ll1/k$, the last term can be dropped, and

$$
b=\frac{kR_w^2}{2}.
$$

With $R_w=100$ mm, the bow is 2.0 µm. At fixed stress and film thickness it grows as the square of the wafer radius and falls as the square of the wafer thickness, as long as the bow stays small compared with the wafer thickness. Beyond that, stretching of the middle plane stiffens the wafer: for a (100) silicon wafer thinned to 100 µm, with its weight ignored, a film carrying only the 63 MPa thermal stress gives a bow about 18 percent below this law. The stiffening depends on the total film stress. If the film also carries a growth stress of 400 MPa, the thermal contribution to the bow of a 200 µm wafer is already about 35 percent below this law, and a 100 µm wafer loses its spherical shape and curls towards a cylinder.

This is the change in bow caused by thermal mismatch, for a wafer free to bend and coated on one side only. The total bow also contains the contribution of stress already present at the growth temperature. A wafer of this size lying flat on an edge support also sags by roughly 20 µm under its own weight, so on such a support the thermal bow has to be separated from a sag about ten times larger, for example as a difference between a hot and a cold measurement on the same support. The sag does not cancel fully in that difference. Silicon is roughly 1.4 percent softer at the growth temperature, which changes the sag by about 0.3 µm, a sixth of the thermal bow.

## Is 63 MPa small?

It is small compared with a growth stress of several hundred megapascals, but not in every film. Take a tensile growth stress $\sigma_g=400$ MPa. The thermal stress is then 16 percent of it. In a film grown with little stress, the same 63 MPa could be the largest part of the total. In a film with compressive growth stress, it would reduce the compression.

Simple addition also assumes that the modulus is the same at both temperatures. Let $M_{\rm hot}$ be the biaxial modulus during growth and $M$ its value after cooling. The growth stress corresponds to an elastic strain $e_g=\sigma_g/M_{\rm hot}$. If this strain is retained and the film remains elastic, the final stress is

$$
\sigma=M(e_g+e)
=\sigma_g\frac{M}{M_{\rm hot}}+\sigma_{\rm th}
=\sigma_g+\sigma_{\rm th}
+\sigma_g\left(\frac{M}{M_{\rm hot}}-1\right).
$$

For a modulus 1 percent lower at the growth temperature, with the Poisson ratio fixed, the last term is $400(1/0.99-1)=4.0$ MPa. The total is about 467 MPa.

A modest addition to the stress can matter more for the stored energy. Each of the two in-plane directions contributes $\sigma e_{\rm el}/2$ to the energy density, where $e_{\rm el}=\sigma/M$ is the total elastic strain. The normal direction contributes nothing because $\sigma_z=0$. The energy per unit area of film is therefore

$$
U=h_f\left(\frac{\sigma e_{\rm el}}2+\frac{\sigma e_{\rm el}}2\right)
=\frac{h_f\sigma^2}{M}.
$$

At constant modulus, adding 63 MPa to 400 MPa raises $U$ by the factor $(463/400)^2=1.34$. A 16 percent increase in stress thus gives a 34 percent increase in stored energy.

At the total stress of 467 MPa, the 100 nm film stores 0.099 J/m². This is about a tenth of an assumed interface toughness of 1 J/m², so the stored energy is insufficient to peel the film from such an interface. At the same stress and toughness, the two energies would become equal at a thickness of about 1 µm. Behind a straight peel front that has advanced many film thicknesses, the film keeps its strain along the front and retains the energy density $Ee_{\rm el}^2/2$, so $(1+\nu)U/2=0.62\,U$ is released per unit area peeled, and that reaches 1 J/m² at about 1.6 µm. This limit is approached from above, and $U$ is not a strict upper bound. A debond starting at the root of a crack through the film also draws energy from the surrounding film and substrate, the more so the shorter it is. For equal debonds on both sides of the crack on (100) silicon, the release per unit area is about $0.65\,U$ at a length of 1 µm, $0.73\,U$ at 200 nm, just under $U$ at 10 nm and 1.1 to 1.2 times $U$ at 1 nm, depending on the crack direction. All of these are still far below 1 J/m². This comparison concerns debonding. It does not rule out cracks through the film, which require a separate fracture calculation.

## Comparison with a real film

The numbers lie in the regime of amorphous alumina grown by atomic layer deposition on silicon at 200 °C and cooled to 20 °C. The moduli, expansion coefficients, growth stress and toughness are rough typical values; those of a given film depend on its growth conditions. The assumption of constant expansion coefficients is not accurate for silicon, whose coefficient rises over this interval. The value 2.6 ppm/K is that of silicon near room temperature, not its mean over the interval. The assumed linear rise of 0.9 ppm/K moves the estimate from 63 to about 46 MPa, with the film coefficient held fixed. The measured rise is about 1.0 ppm/K and steepest at the cold end, giving a mean near 3.1 ppm/K and 42 to 44 MPa for a mean film coefficient of 4.2 ppm/K. The stress would change sign if the film's mean coefficient were below about 3.1 ppm/K. For a real film of this kind, "several tens of megapascals, tensile" is therefore a safer statement than a two-digit value, unless the mean expansion difference is well known.

The elastic formula also fails if the film changes structure, densifies, takes up water, flows or cracks during cooling. Even a small permanent change can dominate. If the film's free in-plane length shrank by a further 0.1 percent while the substrate held it in place, the same elastic relation would add $220\ \mathrm{GPa}\times10^{-3}=220$ MPa. Close to a free edge or the side of a patterned feature, the stress is no longer uniform, and the result for a continuous film does not apply.

The numerical output below lists the inputs, the thermal stress and the sizes of the corrections.

## Computed results

```
INPUTS (round; material values rough)
growth temperature: 200 C
final temperature: 20 C
cooling: 180 K
film biaxial modulus: 220 GPa
film Poisson ratio: 0.24
film Young's modulus: 167.2 GPa
film expansion coefficient: 4.2 ppm/K
substrate expansion coefficient: 2.6 ppm/K
expansion difference: 1.6 ppm/K
substrate biaxial modulus: 180 GPa
film thickness: 100 nm
substrate thickness: 725 um
wafer radius: 100 mm
assumed growth stress: 400 MPa
MAIN RESULT
free shrinkage of film: 756 ppm
free shrinkage of substrate: 468 ppm
elastic mismatch strain: 288 ppm
thermal stress, formula: 63.36 MPa
thermal stress, 3D elasticity: 63.36 MPa
wrong value using Young's modulus: 48.2 MPa
stress per 0.1 ppm/K of difference: 3.96 MPa
thermal / growth stress: 16 percent
WAFER BENDING FROM THERMAL STRESS
curvature: 4.02e-04 1/m
radius of curvature: 2.49 km
bow, centre to edge: 2.01 um
NEGLECTED EFFECTS
substrate coefficient drift, hot minus cold: 0.9 ppm/K
mean expansion difference with drift: 1.15 ppm/K
thermal stress with drift: 45.5 MPa
change due to drift: -17.8 MPa
assumed modulus deficit when hot: 1 percent
change of growth stress by modulus: 4.04 MPa
stiffness ratio r: 1.69e-04
stress lost to substrate compliance: 0.043 MPa
finite-strain correction: 0.009 MPa
total stress, growth + thermal + modulus: 467.4 MPa
stored energy at total stress: 0.099 J/m^2
assumed interface toughness: 1.0 J/m^2
```
